# Appendix: Dielectric anisotropy and the blocking gain of a 4H-SiC static-induction thyristor

## 1. Model and conventions

A static-induction (field-controlled) thyristor blocks when a reverse-biased gate places a potential barrier in the channel between cathode and drift region. The barrier is computed here for one channel between two implanted trench walls. The coordinate $x$ runs across the channel, with walls at $x=\pm d/2$. The coordinate $z$ runs along it, from the cathode at $z=0$ to the channel mouth at $z=L$. The drift region fills $L<z<L+W$ and ends at the anode. Nothing depends on the third coordinate $y$.

The cathode potential is zero, the gate walls are at $-V_{GK}$ and the anode is at $V_{AK}$, with both symbols positive. These voltages are electrostatic potential differences, so they include the built-in potentials. The anode-to-gate voltage is $V_{AG}=V_{AK}+V_{GK}$, and the blocking gain is

$$G=\frac{V_{AK}}{V_{GK}}=\frac{V_{AG}}{V_{GK}}-1 .$$

The remaining premises are these:

- Cathode, walls and anode are equipotentials, and the walls are straight and parallel.
- The gate region ends at $z=L$ in a flat equipotential face that extends far to both sides of the channel.
- Channel and drift region are depleted of mobile carriers, and the donor charge in them is set to zero.
- The drift region is much wider than the channel, $W\gg d$, so that the potential far from the mouth rises with slope $V_{AG}/W$.
- The cathode and anode contributions are each computed as if the other end were absent, and the lowest transverse mode of each is kept.

The assumption examined is that the permittivity of the semiconductor is a scalar. With it, the result is

$$\frac{V_{AG}}{V_{GK}}=\frac{\pi^2 e}{32}\,(1-\beta)^2\,\frac{W}{d}\,e^{\pi L/d},\qquad \beta=\frac{\Phi_B}{V_{GK}}, \tag{1}$$

where $e$ is Euler's number and $q\Phi_B$ is the electron barrier that must remain, with $0<\beta<1$. For $V_{AG}\gg V_{GK}$ and fixed $\beta$, the gain $G$ is therefore proportional to $(W/d)\,e^{\pi L/d}$.

## 2. Where the assumption enters

Without charge, Gauss's law reads $\nabla\cdot(\varepsilon\nabla\varphi)=0$. If $\varepsilon$ is a constant scalar, it divides out and leaves Laplace's equation,

$$\frac{\partial^2\varphi}{\partial x^2}+\frac{\partial^2\varphi}{\partial z^2}=0 . \tag{2}$$

This is the step at which isotropy enters. It acts on the result in two ways: through the decay constant of the modes and through the amplitude with which the anode field enters the channel.

**Decay constant.** The shifted potential $u=\varphi+V_{GK}$ vanishes on the walls. The lowest even mode that does so is $\cos(\pi x/d)$, and equation (2) then requires a dependence $e^{\pm\pi z/d}$.

**Cathode amplitude.** At $z=0$ the shifted potential equals $V_{GK}$ across the whole channel. Its projection on the lowest mode is

$$\frac{2}{d}\int_{-d/2}^{d/2}V_{GK}\cos\frac{\pi x}{d}\,dx=\frac{4}{\pi}V_{GK}.$$

The cathode therefore contributes $(4/\pi)V_{GK}\,e^{-\pi z/d}$ on the axis.

**Anode amplitude.** Let $Y=z-L$ be the height above the gate face and $X$ the lateral distance from the right-hand corner of the mouth. A conformal map takes the upper half of the complex $t$ plane to the drift region together with the channel:

$$X+iY=\frac{d}{\pi}\left[\sqrt{t^2-1}-\arccos\frac1t\right],\qquad \frac{d(X+iY)}{dt}=\frac{d}{\pi}\,\frac{\sqrt{t^2-1}}{t}.$$

The corner lies at $t=1$. The interval $0<t<1$ is the right-hand channel wall, and $t\to0$ is the deep channel. On a small half circle around $t=0$ the position changes by $(d/\pi)\,i\,(i\pi)=-d$, which is the channel width.

Far out in the drift region $X+iY\approx (d/\pi)t$. The function

$$u=\frac{V_{AG}}{W}\,\frac{d}{\pi}\,\mathrm{Im}\,t$$

is therefore harmonic, vanishes on all gate surfaces and has the required slope $V_{AG}/W$ at large $Y$.

On the channel axis $t=i\tau$ with $\tau>0$, and the map gives

$$\frac{\pi Y}{d}=\sqrt{1+\tau^2}-\operatorname{arsinh}\frac1\tau\;\longrightarrow\;1+\ln\frac{\tau}{2}\qquad(\tau\to0).$$

Hence $\tau\to(2/e)\,e^{\pi Y/d}$ deep in the channel. The anode contribution on the axis is

$$\frac{2}{\pi e}\,\frac{V_{AG}\,d}{W}\,e^{-\pi(L-z)/d}.$$

**Saddle.** The axial potential is the sum of the two contributions and the wall potential:

$$\varphi(0,z)=-V_{GK}+\frac4\pi V_{GK}\,e^{-\pi z/d}+\frac{2}{\pi e}\,\frac{V_{AG}\,d}{W}\,e^{-\pi(L-z)/d}. \tag{3}$$

The product of the two exponential terms does not depend on $z$. Their sum is therefore smallest where they are equal, and there it is twice the square root of the product. Across the channel the same point is a maximum, because both terms carry the factor $\cos(\pi x/d)$. It is a saddle of the potential and the top of the electron barrier on the axis.

Setting the saddle potential to $-\Phi_B$ gives

$$(1-\beta)^2V_{GK}^2=\frac{32}{\pi^2e}\,V_{GK}\,\frac{V_{AG}\,d}{W}\,e^{-\pi L/d},$$

and solving for $V_{AG}/V_{GK}$ gives equation (1). Each term in (3) equals $(1-\beta)V_{GK}/2$ at the saddle, so its position is

$$z_s=\frac d\pi\ln\frac{8}{\pi(1-\beta)} .$$

The derivation requires $z_s<L$.

## 3. The permittivity tensor of the 4H crystal

The 4H polytype is listed in space group 186 (compiled entry, 2001). This group contains a sixfold screw axis along the crystal axis $c$. By Neumann's principle the permittivity tensor must be unchanged by the rotation part of that operation, a turn by 60° about $c$.

Let the block of the symmetric tensor perpendicular to $c$ have diagonal elements $p$ and $r$ and off-diagonal element $m$. Its commutator with the rotation is

$$\frac{\sqrt3}{2}\begin{pmatrix}-2m & p-r\\ p-r & 2m\end{pmatrix}.$$

Invariance requires this matrix to vanish, so $m=0$ and $p=r$. The elements that couple $c$ to the perpendicular directions form a vector in the perpendicular plane. The rotation must leave that vector unchanged, and a turn by 60° leaves no vector in the plane unchanged except zero.

Two independent constants remain: $\varepsilon_\perp$ perpendicular to $c$ and $\varepsilon_\parallel$ along it. This symmetry does not make them equal. Their difference is described by

$$\delta=\frac{\varepsilon_\parallel}{\varepsilon_\perp}-1,\qquad s=\sqrt{1+\delta}=\sqrt{\frac{\varepsilon_\parallel}{\varepsilon_\perp}} .$$

Equation (1) is the case $\delta=0$. It contains no permittivity, so the comparison below does not depend on which scalar value the isotropic model uses.

## 4. The correction

Let the channel run along $c$. Gauss's law then becomes

$$\varepsilon_\perp\frac{\partial^2\varphi}{\partial x^2}+\varepsilon_\parallel\frac{\partial^2\varphi}{\partial z^2}=0 . \tag{4}$$

For the lowest transverse mode, with dependence $e^{\pm\kappa z}$, this requires $\varepsilon_\parallel\kappa^2=\varepsilon_\perp(\pi/d)^2$, so that

$$\kappa=\frac{\pi}{s\,d}. \tag{5}$$

A larger permittivity along the channel thus lengthens the distance over which the walls screen the cathode and anode potentials.

The anode amplitude follows from a change of scale. With $z=sZ$, equation (4) turns into Laplace's equation in $x$ and $Z$. The channel width stays $d$, while the channel length becomes $L/s$ and the drift width becomes $W/s$. Flat faces and straight walls stay flat and straight, and every electrode keeps its potential. The potential at the saddle also keeps its value, because the scaling relabels positions and leaves potentials as they are.

The anisotropic device is therefore equivalent to an isotropic one with $L$ and $W$ both divided by $s$. Equation (1) becomes

$$\frac{V_{AG}}{V_{GK}}=\frac{\pi^2 e}{32}\,(1-\beta)^2\,\frac{W}{s\,d}\,\exp\!\left(\frac{\pi L}{s\,d}\right). \tag{6}$$

Let $\rho$ be the ratio of the blocked voltage $V_{AG}$ from (6) to that from (1), at the same $V_{GK}$, $\Phi_B$ and dimensions. Then

$$\ln\rho=-\ln s-\frac{\pi L}{d}\left(1-\frac1s\right). \tag{7}$$

The expansions $\ln s=\delta/2-\delta^2/4+\dots$ and $1/s=1-\delta/2+3\delta^2/8-\dots$ give

$$\ln\rho=-\frac{\delta}{2}\left(1+\frac{\pi L}{d}\right)+\delta^2\left(\frac14+\frac{3\pi L}{8d}\right)+\dots \tag{8}$$

The first term is the correction sought. Its part $-\delta/2$ comes from the anode amplitude, and its part $-(\delta/2)(\pi L/d)$ comes from the decay constant. For $\delta>0$ both parts lower the blocked voltage. The second part grows with $L/d$, because a change of the decay constant acts over the whole channel length.

The scaling argument does not rely on the two-term potential (3). Suppose that the full isotropic boundary-value problem, with all modes and all reflections, gives $V_{AG}/V_{GK}=\mathcal F(L,W)$ at fixed $d$ and $\beta$. The anisotropic problem then gives $\mathcal F(L/s,W/s)$, and to first order

$$\ln\rho=-\frac\delta2\left(L\frac{\partial}{\partial L}+W\frac{\partial}{\partial W}\right)\ln\mathcal F .$$

Inserting (1) for $\mathcal F$ returns the first term of (8).

## 5. Size in the trench-wall device

The example is a model device with $d=$ 1000 nm, $L=$ 1200 nm and $W=$ 15000 nm. The gate voltage is $V_{GK}=$ 10 V and the barrier to be kept is $\Phi_B=$ 5 V. The anisotropy is an assumed parameter, $\delta=$ 0.05, so the corrections below belong to this model.

The saddle lies at $z_s=$ 518 nm in the isotropic calculation and at $s z_s=$ 531 nm in the anisotropic one. Both positions are inside the channel.

Equation (1) gives $V_{AG}=$ 1360 V and a blocking gain $G=$ 135. Equation (6) gives $V_{AG}=$ 1220 V and $G=$ 121. The blocked voltage falls by 10.9 percent.

The first-order term of (8) is $\ln\rho=$ −0.119. Of its magnitude, 0.0942 comes from the decay constant and 0.0250 from the anode amplitude. The second-order term adds 0.00416, and the closed form (7) gives $\ln\rho=$ −0.115.

For the same assumed $\delta$, the dependence on channel shape is as follows.

| $L/d$ | First-order $\ln\rho$ | $\ln\rho$ from (7) | Loss of $V_{AG}$ in percent |
|---|---|---|---|
| 1 | −0.104 | −0.100 | 9.53 |
| 2 | −0.182 | −0.176 | 16.1 |
| 3 | −0.261 | −0.252 | 22.2 |

**Compensation by channel length.** A longer channel restores the blocked voltage. Equating (6) at length $L'$ with (1) at length $L$ gives

$$L'=sL+\frac{s\,d}{\pi}\ln s,\qquad L'-L\approx\frac\delta2\left(L+\frac d\pi\right).$$

For the model device the first-order extension is 38.0 nm, and the full expression gives 37.6 nm.

**Compensation by gate voltage.** With the dimensions and $\Phi_B$ fixed, both (1) and (6) give $V_{AG}\propto(V_{GK}-\Phi_B)^2/V_{GK}$. The logarithmic derivative is

$$\frac{d\ln V_{AG}}{d\ln V_{GK}}=\frac{2V_{GK}}{V_{GK}-\Phi_B}-1=\frac{V_{GK}+\Phi_B}{V_{GK}-\Phi_B}.$$

To first order, the gate voltage that restores the original $V_{AG}$ is larger by

$$\frac{\Delta V_{GK}}{V_{GK}}=\frac{V_{GK}-\Phi_B}{V_{GK}+\Phi_B}\;\frac\delta2\left(1+\frac{\pi L}{d}\right).$$

This is an increase of 0.397 V for the model device. Solving equation (6) for $V_{GK}$ without expansion gives an increase of 0.402 V.

## 6. A crystal axis tilted from the channel

The sign of the correction depends on the direction of the channel in the crystal. Let $c$ be tilted from $z$ towards $x$ by an angle $\theta$. The tensor elements in the plane of the channel are then

$$\varepsilon_{xx}=\varepsilon_\perp\cos^2\theta+\varepsilon_\parallel\sin^2\theta,\qquad \varepsilon_{zz}=\varepsilon_\parallel\cos^2\theta+\varepsilon_\perp\sin^2\theta,$$

$$\varepsilon_{xz}=(\varepsilon_\parallel-\varepsilon_\perp)\sin\theta\cos\theta .$$

Gauss's law gains the mixed term $2\varepsilon_{xz}\,\partial^2\varphi/\partial x\,\partial z$. A decaying mode that vanishes on both walls is

$$u=e^{-\kappa z}\,e^{\mu x}\cos\frac{\pi x}{d},\qquad \mu=\kappa\,\frac{\varepsilon_{xz}}{\varepsilon_{xx}} .$$

The choice of $\mu$ removes the terms proportional to $\sin(\pi x/d)$. The terms proportional to $\cos(\pi x/d)$ then require

$$\left(\frac\pi d\right)^2=\kappa^2\,\frac{\varepsilon_{xx}\varepsilon_{zz}-\varepsilon_{xz}^2}{\varepsilon_{xx}^2}.$$

The determinant in the numerator does not change under rotation in the plane and equals $\varepsilon_\perp\varepsilon_\parallel$. Hence

$$\kappa=\frac\pi d\,\frac{\varepsilon_{xx}}{\sqrt{\varepsilon_\perp\varepsilon_\parallel}}=\frac\pi d\,\frac{1+\delta\sin^2\theta}{\sqrt{1+\delta}}\approx\frac\pi d\left(1-\frac\delta2\cos2\theta\right). \tag{9}$$

For $\theta=0$ this returns equation (5). The first-order change of the decay constant vanishes at $\theta=45°$. For a channel perpendicular to $c$, with $c$ normal to the walls, it has the opposite sign, and a positive $\delta$ then shortens the decay length.

For an assumed tilt of 4°, the factor $\cos2\theta$ reduces the first-order change of $\kappa$ by 0.973 percent of its value at $\theta=0$. Equation (9) concerns the decay constant alone, since the amplitudes in Section 4 were derived for $\theta=0$.